# Hafnium Silicate Permittivity from Additive Polarizabilities, Molar Volume and Linear Interpolation

## Problem

A gate dielectric has the composition $(\mathrm{HfO_2})_x(\mathrm{SiO_2})_{1-x}$, where $x=\mathrm{Hf/(Hf+Si)}$. Its static relative permittivity $\varepsilon$ is to be estimated from the two end oxides, labelled S for silicon dioxide and H for hafnium oxide. Use these rough typical values:

- $\varepsilon_S=3.9$, density $2.2\ \mathrm{g/cm^3}$, molar mass $60.083\ \mathrm{g/mol}$;
- $\varepsilon_H=20$, density $9.7\ \mathrm{g/cm^3}$, molar mass $210.488\ \mathrm{g/mol}$.

(a) Derive the Clausius-Mossotti relation and find the polarizability of each oxide unit.

(b) Assume that polarizabilities and volumes both add. Find $\varepsilon$ at $x=0.5$ and compare it with linear interpolation in $x$.

(c) For additive volumes, when does the estimate lie below the line, and where is the difference largest?

(d) Now let the silicate have its own density. Take a chosen film density of $6.0\ \mathrm{g/cm^3}$ and a rough crystal-like density of $7.0\ \mathrm{g/cm^3}$. Does the conclusion of (b) survive?

(e) How far can the result be trusted?

All volumes and polarizabilities refer to one mixed-oxide unit containing one cation. A formula unit $\mathrm{HfSiO_4}$ is two such units at $x=0.5$.

## Hints

1. A dipole responds to the field at its own site, not to the macroscopic average field. Surround the site by a sphere, treat the matter outside it as a continuum, and sum the dipoles inside separately.
2. Polarizabilities add before the permittivity is formed. Permittivities themselves need not add.
3. Write the numerator and denominator of the Clausius-Mossotti formula as sums over the two oxides. The denominator supplies the weights of an average.
4. For part (d), hold the polarizability fixed and ask which volume would reproduce the linear estimate.
5. For part (e), differentiate with respect to the logarithm of the volume, so that percentage errors can be read off.

## Solution

### (a) From local field to polarizability

Gaussian units are used here, so a polarizability $\alpha$ is a volume. The relative permittivity has the same value as in SI. The macroscopic field $E$ and polarization $P$ obey

$$\varepsilon E=E+4\pi P.$$

Place a sphere of radius $R$ around one site. The continuum outside it carries a bound surface charge $\sigma=-P\cos\theta$ on the cavity wall, with $\theta$ measured from $P$. The minus sign appears because the outward normal of the dielectric points into the cavity. A wall element $dA$ produces at the centre a field component $-\sigma\cos\theta\,dA/R^2$ along $P$. Hence

$$E_{\rm wall}=P\int\cos^2\theta\,d\Omega
=2\pi P\int_{-1}^{1}u^2du=\frac{4\pi P}{3}.$$

Inside the sphere, a dipole $p$ along $z$ at displacement $\mathbf r$ contributes $p(3z^2-r^2)/r^5$ to the $z$ component at the centre. In a shell of equal dipoles with cubic symmetry, $\sum z^2=\sum r^2/3$, so these contributions cancel. The transverse components, proportional to $xz$ and $yz$, cancel as well. With two kinds of dipole, the argument works if each kind forms cubic shells around every site. For a glass, the cancellation is an assumption about averages.

The local field is therefore $E_{\rm loc}=E+4\pi P/3$. Let $\alpha$ be the mean polarizability per mixed unit and $V$ the volume per unit. Then

$$P=\frac{\alpha}{V}\left(E+\frac{4\pi P}{3}\right),\qquad
y\equiv\frac{4\pi\alpha}{3V}.$$

Collecting $P$ on the left gives $P(1-y)=\alpha E/V$. Since $4\pi\alpha/V=3y$,

$$\varepsilon=1+\frac{4\pi P}{E}=1+\frac{3y}{1-y}
=\frac{1+2y}{1-y}.$$

The formula gives a finite, positive $\varepsilon$ for $0\le y<1$. This alone does not guarantee stability: on some lattices, including the simple cubic one, an alternating pattern of dipoles becomes unstable before $y$ reaches 1. To invert the formula, multiply by $1-y$: $\varepsilon-\varepsilon y=1+2y$, so

$$y=\frac{\varepsilon-1}{\varepsilon+2},\qquad
\alpha=\frac{3V}{4\pi}\frac{\varepsilon-1}{\varepsilon+2}.$$

The volume per unit is molar mass divided by density and Avogadro's number. With $1\ \mathrm{cm^3}=10^{24}$ Å$^3$,

$$V_S=\frac{60.083}{2.2\times0.6022}=45.35\ \text{Å}^3,$$

$$V_H=\frac{210.488}{9.7\times0.6022}=36.03\ \text{Å}^3.$$

The polarizabilities follow:

$$\alpha_S=\frac{3(45.35)}{4\pi}\frac{2.9}{5.9}=5.322\ \text{Å}^3,$$

$$\alpha_H=\frac{3(36.03)}{4\pi}\frac{19}{22}=7.429\ \text{Å}^3.$$

These are static values: they contain the displacement of electrons and of ions. The ionic part depends on bonding and coordination, so carrying it unchanged into a silicate is an empirical approximation.

### (b) The additive estimate at equal composition

Additivity means

$$\alpha=(1-x)\alpha_S+x\alpha_H,\qquad
V=(1-x)V_S+xV_H.$$

At $x=0.5$ these give $\alpha=6.375$ Å$^3$ and $V=40.69$ Å$^3$. Therefore

$$y=\frac{4\pi(6.375)}{3(40.69)}=0.6563,$$

$$\varepsilon=\frac{1+2(0.6563)}{1-0.6563}=6.73.$$

Linear interpolation in mole fraction gives instead

$$\varepsilon_{\rm lin}=(1-x)\varepsilon_S+x\varepsilon_H
=\frac{3.9+20}{2}=11.95.$$

The additive-volume estimate is lower by $5.22$. The two rules average different quantities: one averages the response to a local field and then includes the feedback of the dipoles, while the other averages the final permittivities.

The local-field step was tested by solving the coupled equations of explicit point dipoles in periodic crystals. Dipoles with $\alpha_H$ and site volume $V_H$ on a face-centred cubic lattice returned $\varepsilon=20.00000$. Alternating $\alpha_S$ and $\alpha_H$ on a simple cubic lattice, with site volume $40.69$ Å$^3$, returned $6.72807$, equal to the additive formula at the printed precision. This supports the electrostatics, not the transferability of oxide polarizabilities.

### (c) Why the curve bends away from the line

Let $b_i=4\pi\alpha_i/3=V_iy_i$. With additive volumes,

$$\varepsilon=\frac{(1-x)(V_S+2b_S)+x(V_H+2b_H)}
{(1-x)(V_S-b_S)+x(V_H-b_H)}.$$

Define the denominator contribution of each oxide by

$$w_i=V_i-b_i=V_i(1-y_i)=\frac{3V_i}{\varepsilon_i+2}.$$

The last equality uses $1-y_i=3/(\varepsilon_i+2)$. Since $1+2y_i=\varepsilon_i(1-y_i)$, the numerator contribution is $V_i+2b_i=\varepsilon_iw_i$. Thus

$$\varepsilon=\frac{(1-x)w_S\varepsilon_S+xw_H\varepsilon_H}{W},
\qquad W=(1-x)w_S+xw_H.$$

This is a weighted mean of the end permittivities. The weights have a direct meaning. For a given local field, $E=E_{\rm loc}-4\pi P/3=E_{\rm loc}(1-y)$. A strongly polarizable oxide has a small macroscopic field at that local field, and so a small weight per unit volume.

Let $\Delta=\varepsilon_H-\varepsilon_S>0$ and $f=xw_H/W$. Then $\varepsilon=\varepsilon_S+f\Delta$, while $\varepsilon_{\rm lin}=\varepsilon_S+x\Delta$. Their difference is

$$\varepsilon-\varepsilon_{\rm lin}
=\Delta\,x\,\frac{w_H-W}{W}
=-x(1-x)\frac{(w_S-w_H)\Delta}{W},$$

because $w_H-W=(1-x)(w_H-w_S)$. For $0<x<1$, the estimate lies below the line when $w_H<w_S$, on it when the weights are equal, and above it when $w_H>w_S$. Here $w_S=23.06$ Å$^3$ and $w_H=4.91$ Å$^3$, so it lies below. At $x=0.25$ the estimate and the line give $4.97$ and $7.925$; at $x=0.75$ they give $10.18$ and $15.975$.

To locate the largest difference, set $r=w_H/w_S$ and $q=1-x+xr$. Then $f=xr/q$, and

$$\frac{df}{dx}=\frac{r q-xr(r-1)}{q^2}=\frac{r}{q^2}.$$

The difference is stationary when $df/dx=1$, or $q=\sqrt r$. Solving $1-x(1-r)=\sqrt r$ gives

$$x_*=\frac{1-\sqrt r}{1-r}=\frac{1}{1+\sqrt r}.$$

At this point $f=x_*\sqrt r$, so

$$(\varepsilon-\varepsilon_{\rm lin})_*
=-\Delta\frac{1-\sqrt r}{1+\sqrt r}.$$

For $r<1$ this is a minimum, since $d^2f/dx^2=2r(1-r)/q^3>0$. The example has $r=4.91/23.06=0.213$, giving a largest difference of $-5.93$ at $x_*=0.684$.

The end slopes show the same asymmetry. Near pure SiO$_2$, $d\varepsilon/dx=r\Delta$, about 21% of the linear slope. Near pure HfO$_2$, it is $\Delta/r$, about 4.7 times the linear slope. In this model, a little silica therefore lowers the permittivity of hafnia much faster than the line suggests. If both oxides were weakly polarizable, $y_i\ll1$, the weights would approach $V_i$ and the rule would approach a volume-fraction average.

### (d) At fixed polarizability, density decides the sign

Now keep $\alpha=6.375$ Å$^3$ but let the silicate have its own volume. The mean molar mass is $135.286\ \mathrm{g/mol}$. Dividing it by density and Avogadro's number gives:

| Density (g/cm³) | $V$ (Å³) | $y$ | $\varepsilon$ |
|---|---:|---:|---:|
| 5.52, additive volume | 40.69 | 0.6563 | 6.73 |
| 6.00, chosen film | 37.44 | 0.7133 | 8.46 |
| 7.00, rough crystal | 32.09 | 0.8321 | 15.87 |

The first two estimates lie below $11.95$ and the third lies above it. The third is fragile: lowering $\alpha$ by only 5.7% brings it down to the line. First-principles calculations for crystalline $\mathrm{HfSiO_4}$, which has about this density, have given roughly 10 to 11, below the line, so $15.87$ is not a prediction for that crystal. Additive polarizabilities alone therefore do not determine the sign of the comparison.

The dividing volume $V_c$ follows by requiring Clausius-Mossotti to return $\varepsilon_{\rm lin}$:

$$\frac{4\pi\alpha}{3V_c}
=\frac{\varepsilon_{\rm lin}-1}{\varepsilon_{\rm lin}+2},$$

$$V_c=\frac{4\pi\alpha}{3}
\frac{\varepsilon_{\rm lin}+2}{\varepsilon_{\rm lin}-1}
=26.70\times\frac{13.95}{10.95}=34.02\ \text{Å}^3.$$

This corresponds to $6.60\ \mathrm{g/cm^3}$, a volume 16.4% below the additive value. At fixed $\alpha$, the formula puts a denser silicate above the line as long as $V>26.70$ Å$^3$, so that $y<1$. As noted in (a), stability can fail earlier. The alternating simple cubic crystal of part (b) becomes unstable below about $33.5$ Å$^3$ ($6.7\ \mathrm{g/cm^3}$, $y\approx0.80$), so on that lattice the row at $7.00\ \mathrm{g/cm^3}$ does not describe a stable state.

The strong dependence comes from the feedback denominator. Differentiation gives

$$\frac{d\varepsilon}{dy}
=\frac{2(1-y)+(1+2y)}{(1-y)^2}=\frac{3}{(1-y)^2}.$$

At fixed $\alpha$, $dy/d\ln V=-y$. Using $y/(1-y)=(\varepsilon-1)/3$ and $1/(1-y)=(\varepsilon+2)/3$,

$$\frac{d\varepsilon}{d\ln V}
=-\frac{3y}{(1-y)^2}
=-\frac{(\varepsilon-1)(\varepsilon+2)}{3}.$$

At the additive volume this is $-16.7$: a 1% contraction raises $\varepsilon$ by about $0.17$. The derivative with respect to $\ln\alpha$ at fixed volume has the same size and the opposite sign.

### (e) Confidence in the estimate

The end permittivities and densities are rough values for a silica-like glass and for hafnia. The film density of $6.0\ \mathrm{g/cm^3}$ is a choice; deposited films can differ in density, composition and structure. The assumption most open to doubt is that ionic polarizability survives a change of bonding. If the total $\alpha$ were 5% larger, the film estimate would rise from $8.46$ to $9.95$. At the crystal-like density it would rise from $15.87$ to $21.76$, above the value assumed for pure HfO$_2$. That excess shows how strongly errors grow near $y=1$; it is not a prediction for a crystal.

Random surroundings also disturb the local field. Four random arrangements of equal numbers of the two dipoles on a 256-site periodic lattice, at the additive volume, gave a mean $\varepsilon=6.91$. The shift relative to the formula is $+0.18$, small beside the change of $1.73$ between the additive and film densities. The shift depends on the lattice and grows as the density rises. On this face-centred cubic lattice it is about $+0.37$ at the film density and about $+2$ at the crystal-like density; on a simple cubic lattice it is already about $+0.34$ at the additive volume. The value $+0.18$ should therefore not be carried over to the film. The model also keeps equal site volumes and ignores bonding, so it sizes one kind of disorder only.

At $x=0.5$ the HfO$_2$ input matters less to Clausius-Mossotti than to the line, an advantage that disappears as $x$ approaches 1. Raising $\varepsilon_H$ from 20 to 25, with densities fixed, changes the additive-volume result from $6.73$ to $7.02$, while the line moves from $11.95$ to $14.45$. The input enters through $y_H=(\varepsilon_H-1)/(\varepsilon_H+2)$, which rises only from $0.864$ to $0.889$. With additive volumes, $y=(1-\phi)y_S+\phi y_H$, where $\phi=xV_H/V=0.443$, so the mixture receives only this fraction of the change. The feedback factor $d\varepsilon/dy=3/(1-y)^2$ then converts it into a change of $\varepsilon$. The factor is about 25 for the mixture at $x=0.5$, giving $25\times0.443\times0.025\approx0.28$, but about 161 for pure HfO$_2$ with $\varepsilon_H=20$.

For a temperature rise of 100 K and an assumed linear expansion coefficient of $5\times10^{-6}\ \mathrm{K^{-1}}$, expansion alone changes the film estimate by $-0.039$. The temperature dependence of $\alpha$ is not included.

For the chosen film at fixed density, changing the polarizability by 5% in either direction gives values from $7.31$ to $9.95$. This is not a complete uncertainty interval. A measured density would remove one large source of ambiguity, but would not establish additivity.

## Variation 1: a phase-separated film

Suppose the oxides separate into regions large enough to have their own bulk permittivities. Keep $x=0.5$ and the end-oxide densities. The HfO$_2$ volume fraction is

$$\phi=\frac{xV_H}{V}=\frac{0.5(36.03)}{40.69}=0.4428.$$

Consider a core of permittivity $\varepsilon_2$ and volume fraction $\phi_2$ inside a shell of permittivity $\varepsilon_1$. Take the outer radius as 1 and choose a host permittivity $\varepsilon_*$ that leaves a unit external field undisturbed. The potentials, divided by $-\cos\theta$, are $Ar$ in the core, $Br-C/r^2$ in the shell and $r$ outside. The core radius cubed is $\phi_2$. Continuity of potential and normal displacement gives

$$A=B-\frac{C}{\phi_2},\qquad
\varepsilon_2A=\varepsilon_1\left(B+\frac{2C}{\phi_2}\right),$$

$$1=B-C,\qquad \varepsilon_*=\varepsilon_1(B+2C).$$

Eliminating $A$ gives $C/B=\phi_2\beta$, with $\beta=(\varepsilon_2-\varepsilon_1)/(\varepsilon_2+2\varepsilon_1)$. Dividing the last two conditions then gives

$$\varepsilon_*=\varepsilon_1\frac{1+2\phi_2\beta}{1-\phi_2\beta}.$$

Such spheres, in all sizes, can fill the host without disturbing its field, so $\varepsilon_*$ is the permittivity of the assembly. HfO$_2$ cores in SiO$_2$ shells give $7.93$. SiO$_2$ cores in HfO$_2$ shells, with $\phi_2=1-\phi$, give $9.82$. The spread between them shows that, at fixed composition and total volume, the arrangement of the oxides matters. These two values are the Hashin-Shtrikman bounds for an isotropic mixture of the two bulk phases. The additive-volume estimate of $6.73$ lies below both, so it belongs to a different model, mixing at the atomic scale, and not to another isotropic arrangement of bulk regions. Layers perpendicular to the field, which are anisotropic, give the lower value $[(1-\phi)/\varepsilon_S+\phi/\varepsilon_H]^{-1}=6.06$.

Layers parallel to the field share the same $E$, so their permittivity is the volume average,

$$(1-\phi)\varepsilon_S+\phi\varepsilon_H=11.03.$$

The mole-fraction line gives $11.95$, which is higher because $V_H<V_S$ makes $\phi<x$. Even this favourable layered geometry does not reach the line.

## Variation 2: effect on a gate stack

Place a 4.0 nm silicate film on a 0.5 nm SiO$_2$ interlayer, with 1.0 V across these two layers. Continuity of displacement gives $\varepsilon_SE_{\rm int}=\varepsilon E_{\rm film}$. The voltage is therefore

$$U=E_{\rm int}\left(t_{\rm int}+t_{\rm film}\frac{\varepsilon_S}{\varepsilon}\right)
\equiv E_{\rm int}\,t_{\rm eq}.$$

Here $t_{\rm eq}$ is the equivalent oxide thickness, and in SI units the capacitance per area is $\varepsilon_0\varepsilon_S/t_{\rm eq}$. For the chosen film density,

$$t_{\rm eq}=0.5+4.0\times\frac{3.9}{8.46}=2.34\ \mathrm{nm}.$$

The capacitance is $1.47\ \mathrm{\mu F/cm^2}$ and the interlayer field is $4.27\ \mathrm{MV/cm}$. Linear interpolation would give $1.81$ nm and $1.91\ \mathrm{\mu F/cm^2}$, a capacitance about 30% higher for the same physical thicknesses.

Across the three densities of part (d), the capacitance runs from $1.23$ to $2.33\ \mathrm{\mu F/cm^2}$. This factor of 1.9 is smaller than the factor of 2.4 in permittivity because the interlayer contribution stays fixed. The largest interlayer field, $6.74\ \mathrm{MV/cm}$, is below a rough SiO$_2$ breakdown scale of $10\ \mathrm{MV/cm}$. That comparison does not establish lifetime or acceptable tunnelling current, and semiconductor and gate capacitances in series would lower the total capacitance. The remaining values are in the numerical output.

## Numbers as computed

```
Inputs: eps SiO2 3.9, HfO2 20.0; x = 0.5
Densities SiO2, HfO2: 2.2, 9.7 g/cm3
Molar masses SiO2, HfO2, mix: 60.083, 210.488, 135.286 g/mol
Volumes SiO2, HfO2, additive mix: 45.35, 36.03, 40.69 A^3
Polarizabilities SiO2, HfO2, mix: 5.322, 7.429, 6.375 A^3
HfO2 volume fraction (additive volumes): 0.4428
Weights w SiO2, HfO2: 23.06, 4.91 A^3
additive volume: rho 5.52 g/cm3, V 40.69 A^3, y 0.6563, eps 6.73
chosen film density: rho 6.00 g/cm3, V 37.44 A^3, y 0.7133, eps 8.46
rough crystal density: rho 7.00 g/cm3, V 32.09 A^3, y 0.8321, eps 15.87
Linear interpolation in x: eps 11.95
Additive-volume minus linear at x = 0.5: -5.22
x = 0.25: additive-volume eps 4.97, linear 7.92
x = 0.75: additive-volume eps 10.18, linear 15.97
Largest gap: -5.93 at x = 0.684
Crossing: V 34.02 A^3, rho 6.60 g/cm3, volume change from additive -16.4 %
d eps/d ln V at additive volume: -16.66
Dipole crystals: fcc HfO2 20.00000, ordered mix 6.72807, formula mix 6.72807
Random dipole crystals: mean eps 6.91, range 6.90 to 6.91
Disorder shift of eps: +0.18
Isotropic two-phase bounds: eps 7.93 to 9.82
Parallel-layer bound: eps 11.03
Polarizability +5 %, additive volume: eps 7.65
Polarizability +5 %, film volume: eps 9.95
Polarizability +5 %, crystal volume: eps 21.76
HfO2 eps 25.0: additive-volume eps 7.02, linear 14.45
Expansion 5e-06 1/K over 100 K, film: eps change -0.039
Stack: film 4.0 nm, SiO2 interlayer 0.5 nm, 1.0 V
additive: EOT 2.82 nm, C 1.23 uF/cm2, interlayer field 3.55 MV/cm
film: EOT 2.34 nm, C 1.47 uF/cm2, interlayer field 4.27 MV/cm
linear: EOT 1.81 nm, C 1.91 uF/cm2, interlayer field 5.54 MV/cm
crystal: EOT 1.48 nm, C 2.33 uF/cm2, interlayer field 6.74 MV/cm
Rough SiO2 breakdown scale: 10 MV/cm
```
